# Second-Sound Speed and Flux Relaxation Time from a Reversing Thermal Grating: a numerical check

```python
"""
Thermal grating released with zero heat flux: inference of second-sound
speed and flux relaxation time from the first minimum of the contrast.
Result under test: if the contrast a(t), a(0)=1, first reaches a minimum
-m at time t_m, then with Lam = ln(1/m) and grating period L
    tau = t_m/(2 Lam),   c = L sqrt(pi^2 + Lam^2)/(2 pi t_m).
Symbols: c second-sound speed, tau flux relaxation time, q = 2 pi/L,
W = c q, tau_N normal-collision time, tau_R resistive time.
Units: micrometre and nanosecond, so that 1 um/ns = 1 km/s.
No physical constants are needed.
"""
import numpy as np
from scipy.linalg import expm
from scipy.special import j0, erfcx


def infer(t_min, depth, period):
    lam = np.log(1 / depth)
    speed = period * np.sqrt(np.pi**2 + lam**2) / (2 * np.pi * t_min)
    return speed, t_min / (2 * lam)


def first_minimum(t, s):
    """First interior local minimum, refined by a parabola."""
    inside = (s[1:-1] < s[:-2]) & (s[1:-1] <= s[2:])
    i = np.flatnonzero(inside)[0] + 1
    h = t[1] - t[0]
    slope = (s[i + 1] - s[i - 1]) / 2
    curve = s[i + 1] - 2 * s[i] + s[i - 1]
    return t[i] - h * slope / curve, s[i] - slope**2 / (2 * curve)


def march(generator, state, readout, dt, steps):
    """Exact time stepping of a linear system; returns times and readings."""
    step = expm(generator * dt)
    values = [readout @ state]
    for _ in range(steps):
        state = step @ state
        values.append(readout @ state)
    return dt * np.arange(steps + 1), np.real(np.array(values))


def grid_contrast(speed, tau, period, t_end, steady_flux=False):
    """Conservation and flux laws on a periodic staggered grid."""
    n = 128
    dx = period / n
    x = dx * np.arange(n)
    forward = (np.roll(np.eye(n), 1, axis=1) - np.eye(n)) / dx
    gen = np.zeros((2 * n, 2 * n))
    gen[:n, n:] = forward.T            # minus divergence of the flux
    gen[n:, :n] = -speed**2 * forward
    gen[n:, n:] = -np.eye(n) / tau
    temp = np.cos(2 * np.pi * x / period)
    flux = -speed**2 * tau * (forward @ temp) if steady_flux else 0 * temp
    readout = np.zeros(2 * n)
    readout[0], readout[n // 2] = 0.5, -0.5   # half of crest minus trough
    dt = 0.005
    return march(gen, np.concatenate([temp, flux]), readout, dt,
                 int(round(t_end / dt)))


def kinetic_contrast(v, q, rate_n, rate_r, t_end):
    """Angle-resolved phonon gas in a plane, one Fourier component."""
    n = 32
    cosine = np.cos(2 * np.pi * (np.arange(n) + 0.5) / n)
    mean = np.ones((n, n)) / n
    drift = 2 * np.outer(cosine, cosine) / n
    gen = (-1j * q * v * np.diag(cosine)
           - rate_n * (np.eye(n) - mean - drift)
           - rate_r * (np.eye(n) - mean))
    dt = 0.005
    return march(gen, np.ones(n, complex), np.ones(n) / n, dt,
                 int(round(t_end / dt)))


# ---- data and inference
L, t_m, m = 10.0, 2.0, 0.20
q = 2 * np.pi / L
c, tau = infer(t_m, m, L)
W = c * q
omega = np.sqrt(W**2 - 1 / (4 * tau**2))
lam = np.log(1 / m)
assert abs(c - 2.8) < 0.05 and abs(tau - 0.62) < 0.005

# ---- spatial simulation must reproduce the observed minimum
t, a = grid_contrast(c, tau, L, 5.0)
t_sim, a_sim = first_minimum(t, a)
assert abs(t_sim / t_m - 1) < 5e-4 and abs(a_sim / -m - 1) < 1e-3
closed = np.exp(-t / (2 * tau)) * (
    np.cos(omega * t) + np.sin(omega * t) / (2 * omega * tau))
assert np.max(np.abs(a - closed)) < 5e-4

# ---- recovery of other parameters from their simulated minimum
t_b, a_b = first_minimum(*grid_contrast(1.7, 0.9, 4.0, 3.0))
c_b, tau_b = infer(t_b, -a_b, 4.0)
assert abs(c_b / 1.7 - 1) < 1e-3 and abs(tau_b / 0.9 - 1) < 1e-3

# ---- an overdamped grating never reverses
tau_over = 0.2
assert 2 * W * tau_over < 1
_, a_over = grid_contrast(c, tau_over, L, 5.0)
assert np.all(np.diff(a_over) < 0) and a_over[-1] > 0

# ---- next maximum and first zero
late = t > t_m + 0.2
t_next, neg_next = first_minimum(t[late], -a[late])
a_next = -neg_next
assert abs(t_next / (2 * t_m) - 1) < 1e-3 and abs(a_next / m**2 - 1) < 3e-3
k = np.flatnonzero(a < 0)[0]
t_zero = t[k - 1] + (t[k] - t[k - 1]) * a[k - 1] / (a[k - 1] - a[k])
t_zero_formula = t_m * (1 - np.arctan(2 * omega * tau) / np.pi)
assert abs(t_zero / t_zero_formula - 1) < 1e-3

# ---- release from steady heating: nonzero initial flux
t_st, a_st = first_minimum(*grid_contrast(c, tau, L, 3.0, steady_flux=True))
assert abs(t_st / t_zero_formula - 1) < 1e-3
c_st, tau_st = infer(t_st, -a_st, L)

# ---- reading errors, finite changes against the linear formulas
dt_read, dm_read = 0.05, 0.01
small = 1e-4
c_t, tau_t = infer(t_m * (1 + small), m, L)
c_m, tau_m = infer(t_m, m * (1 + small), L)
assert abs((tau_t / tau - 1) / small - 1) < 1e-3
assert abs((c_t / c - 1) / small + 1) < 1e-3
assert abs((tau_m / tau - 1) / small - 1 / lam) < 1e-3
assert abs((c_m / c - 1) / small + lam / (np.pi**2 + lam**2)) < 1e-3
tau_err_t = dt_read / t_m
tau_err_m = dm_read / m / lam
c_err_m = dm_read / m * lam / (np.pi**2 + lam**2)

# ---- normal collisions: kinetic equation against viscous correction
v = np.sqrt(2) * c
tk, ak = kinetic_contrast(v, q, 0.0, 0.0, 4.0)
assert np.max(np.abs(ak - j0(q * v * tk))) < 1e-6
ratios = []
for tau_n_test in (0.005, 0.020):
    tr, ar = first_minimum(
        *kinetic_contrast(v, q, 1 / tau_n_test, 1 / tau, 3.0))
    _, tau_read = infer(tr, -ar, L)
    ratios.append((1 / tau_read - 1 / tau) / (W**2 * tau_n_test / 2))
assert max(abs(r - 1) for r in ratios) < 0.03
tau_N = 0.050
viscous_rate = W**2 * tau_N / 2
tau_R = 1 / (1 / tau - viscous_rate)
t_v, a_v = first_minimum(*kinetic_contrast(v, q, 1 / tau_N, 1 / tau_R, 3.0))
assert abs(t_v / t_m - 1) < 0.02 and abs(a_v / -m - 1) < 0.02

# ---- collisionless gas in three dimensions
mu, weight = np.polynomial.legendre.leggauss(40)
phase = np.linspace(0, 10, 2001)
free = np.cos(np.outer(phase, mu)) @ weight / 2
x_free, a_free = first_minimum(phase, free)
after = phase > x_free + 0.2
x_free2, neg_free2 = first_minimum(phase[after], -free[after])
v_free = x_free / (q * t_m)
t_free2 = x_free2 / (q * v_free)
assert abs(-a_free - m) < 0.03 and -neg_free2 > 2 * a_next

# ---- finite pump duration (contrast normalised to its own peak)
pump_fwhm = 0.060
sigma = pump_fwhm / np.sqrt(8 * np.log(2))
shift = np.linspace(-5 * sigma, 5 * sigma, 401)
gauss = np.exp(-shift**2 / (2 * sigma**2))
gauss /= gauss.sum()
tp = np.arange(0, 3.0, 0.005)
arg = tp[:, None] - shift[None, :]
pos = np.maximum(arg, 0)
resp = np.where(arg >= 0, np.exp(-pos / (2 * tau)) * (
    np.cos(omega * pos) + np.sin(omega * pos) / (2 * omega * tau)), 0)
pumped = resp @ gauss
pumped /= pumped.max()
use = tp > 0.5
t_p, a_p = first_minimum(tp[use], pumped[use])
c_p, tau_p = infer(t_p, -a_p, L)

# ---- heat sinking below the surface, reading weighted by exp(-q z)
D_cm2_s = 0.5
D_z = D_cm2_s * 1e8 / 1e9              # cm2/s to um2/ns
angle = (np.arange(3000) + 0.5) * np.pi / 2 / 3000


def depth_signal(times):
    X = D_z * (q * np.tan(angle))**2   # cross-plane decay rates
    g = 1 / tau
    root = np.sqrt((g - X)**2 / 4 - W**2 + 0j)
    total = 0
    for sign in (1, -1):
        amp = 0.5 * (1 + sign * (g - X) / (2 * root))
        rate = -(g + X) / 2 + sign * root
        total = total + np.exp(np.outer(times, rate)) @ amp
    return np.real(total) / len(angle)


td = np.arange(0, 3.0, 0.005)
sd = depth_signal(td)
t_d, a_d = first_minimum(td, sd)
c_d, tau_d = infer(t_d, -a_d, L)
nz, dz = 200, 0.015
lap = (np.diag(np.ones(nz - 1), 1) + np.diag(np.ones(nz - 1), -1)
       - 2 * np.eye(nz))
lap[0, 0] = lap[-1, -1] = -1           # insulated surfaces
eye = np.eye(nz)
gen_z = np.block([[D_z * lap / dz**2, -W * eye], [W * eye, -eye / tau]])
start = np.zeros(2 * nz)
start[0] = 1
end = expm(gen_z * t_m) @ start
z = dz * (np.arange(nz) + 0.5)
assert abs(np.exp(-q * z) @ end[:nz] - depth_signal([t_m])[0]) < 3e-3
assert abs(end[:nz].sum() + m) < 1e-6  # depth-integrated heat unaffected

# ---- surface temperature of a uniformly heated surface layer
absorb = 0.030
spread = np.sqrt(D_z * t_m)
surface_left = erfcx(spread / absorb)
fine = (np.arange(200000) + 0.5) * np.pi / 2 / 200000
direct = np.mean(np.exp(-D_z * t_m * (np.tan(fine) / absorb)**2))
assert abs(direct / surface_left - 1) < 1e-3

# ---- Fourier limit
D_in = c**2 * tau
fourier = np.exp(-D_in * q**2 * t_m)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("grating period", L, "um")
show("time of first minimum", t_m, "ns")
show("contrast at first minimum", -m)
show("grating wavenumber q", q, "1/um")
show("Lam = ln(1/m)", lam)
show("damped angular frequency omega", omega, "rad/ns")
show("undamped angular frequency c q", W, "rad/ns")
show("RESULT second-sound speed", c, "km/s")
show("RESULT flux relaxation time", tau, "ns")
show("envelope decay time 2 tau", 2 * tau, "ns")
show("speed if damping is ignored", L / (2 * t_m), "km/s")
show("2 c q tau (must exceed 1)", 2 * W * tau)
show("grid simulation: time of minimum", t_sim, "ns", 5)
show("grid simulation: contrast at minimum", a_sim, "", 5)
show("next maximum: time", t_next, "ns")
show("next maximum: contrast", a_next)
show("first zero of contrast", t_zero, "ns")
show("assumed time reading error", dt_read, "ns")
show("assumed contrast reading error", dm_read)
show("tau error, also c error, from time", 100 * tau_err_t, "%", 3)
show("tau error from contrast", 100 * tau_err_m, "%", 3)
show("c error from contrast", 100 * c_err_m, "%", 3)
show("steady-heated release: time of minimum", t_st, "ns")
show("steady-heated release: contrast there", a_st)
show("steady-heated release: wrongly inferred c", c_st, "km/s")
show("steady-heated release: wrongly inferred tau", tau_st, "ns")
show("normal-collision time (rough input)", 1000 * tau_N, "ps")
show("viscous damping rate", viscous_rate, "1/ns", 3)
show("total flux relaxation rate", 1 / tau, "1/ns")
show("resistive time corrected for viscosity", tau_R, "ns", 3)
show("kinetic/predicted extra rate, tau_N 5 ps", ratios[0])
show("kinetic/predicted extra rate, tau_N 20 ps", ratios[1])
show("collisionless 3D gas: first minimum", a_free)
show("collisionless 3D gas: speed for same time", v_free, "km/s")
show("collisionless 3D gas: next maximum", -neg_free2)
show("collisionless 3D gas: time of next maximum", t_free2, "ns")
show("pump duration FWHM (rough input)", 1000 * pump_fwhm, "ps")
show("with pump duration: inferred c", c_p, "km/s")
show("with pump duration: inferred tau", tau_p, "ns")
show("cross-plane diffusivity (rough input)", D_cm2_s, "cm2/s")
show("cross-plane spreading length at 2 ns", 1000 * spread, "nm", 3)
show("depth-weighted reading: time of minimum", t_d, "ns", 3)
show("depth-weighted reading: contrast there", a_d, "", 3)
show("depth-weighted reading: inferred c", c_d, "km/s", 3)
show("depth-weighted reading: inferred tau", tau_d, "ns", 3)
show("absorption depth (rough input)", 1000 * absorb, "nm")
show("surface temperature left at 2 ns", surface_left, "of initial", 2)
show("in-plane diffusivity c^2 tau", D_in * 10, "cm2/s", 3)
show("Fourier contrast at 2 ns", fourier, "", 3)
print("finished without a failed check")
```

Output:

```
grating period: 10 um
time of first minimum: 2 ns
contrast at first minimum: -0.2
grating wavenumber q: 0.6283 1/um
Lam = ln(1/m): 1.609
damped angular frequency omega: 1.571 rad/ns
undamped angular frequency c q: 1.765 rad/ns
RESULT second-sound speed: 2.809 km/s
RESULT flux relaxation time: 0.6213 ns
envelope decay time 2 tau: 1.243 ns
speed if damping is ignored: 2.5 km/s
2 c q tau (must exceed 1): 2.193
grid simulation: time of minimum: 2.0003 ns
grid simulation: contrast at minimum: -0.19996
next maximum: time: 4.001 ns
next maximum: contrast: 0.03998
first zero of contrast: 1.302 ns
assumed time reading error: 0.05 ns
assumed contrast reading error: 0.01
tau error, also c error, from time: 2.5 %
tau error from contrast: 3.11 %
c error from contrast: 0.646 %
steady-heated release: time of minimum: 1.302 ns
steady-heated release: contrast there: -0.3847
steady-heated release: wrongly inferred c: 4.015 km/s
steady-heated release: wrongly inferred tau: 0.6813 ns
normal-collision time (rough input): 50 ps
viscous damping rate: 0.0779 1/ns
total flux relaxation rate: 1.609 1/ns
resistive time corrected for viscosity: 0.653 ns
kinetic/predicted extra rate, tau_N 5 ps: 0.9997
kinetic/predicted extra rate, tau_N 20 ps: 0.9983
collisionless 3D gas: first minimum: -0.2172
collisionless 3D gas: speed for same time: 3.576 km/s
collisionless 3D gas: next maximum: 0.1284
collisionless 3D gas: time of next maximum: 3.438 ns
pump duration FWHM (rough input): 60 ps
with pump duration: inferred c: 2.805 km/s
with pump duration: inferred tau: 0.6254 ns
cross-plane diffusivity (rough input): 0.5 cm2/s
cross-plane spreading length at 2 ns: 316 nm
depth-weighted reading: time of minimum: 1.96 ns
depth-weighted reading: contrast there: -0.174
depth-weighted reading: inferred c: 2.92 km/s
depth-weighted reading: inferred tau: 0.56 ns
absorption depth (rough input): 30 nm
surface temperature left at 2 ns: 0.053 of initial
in-plane diffusivity c^2 tau: 49 cm2/s
Fourier contrast at 2 ns: 0.0208
finished without a failed check
```
